# Second and third harmonics from equal volumes of opposite ferroelectric domains: verification in Python

```python
"""
Result under test: at constant temperature, in a ferroelectric whose domains
strain independently and have free energy density
    f = (a/2) P^2 + (b/4) P^4 - E P,   a < 0 < b,   Ps = sqrt(-a/b),
equal volumes of immobile domains +Ps and -Ps in one common field
E = E0 cos(wt) have no even harmonics in their mean polarization, while the
third harmonic equals that of one domain.  Weak-field response of domain s:
    P = s Ps + chi1 E + s chi2 E^2 + chi3 E^3 + ...
    chi1 = 1/(2|a|), chi2 = -3 b Ps chi1^3, chi3 = 8 b chi1^4.
Harmonics are found by solving the full equation of state over one period.
SI units inside; engineering units in the printout.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve

# ---------- chosen model parameters ----------
Ps = 0.02                 # C/m^2
chi_rel = 200.0           # lattice susceptibility / epsilon_0
E0 = 2.0e5                # V/m
frequency = 100.0         # Hz
domain_width = 2.0e-6     # m
wall_length = 1.0e-9      # m, sqrt(gradient coefficient / |a|)
temperature = 300.0       # K
curie_constant = 3000.0   # K
heat_capacity = 2.5e6     # J/(m^3 K)
diffusivity = 3.0e-7      # m^2/s

chi1 = chi_rel * epsilon_0
a = -1 / (2 * chi1)
b = -a / Ps**2
chi2 = -3 * b * Ps * chi1**3
chi3 = 8 * b * chi1**4
E_coercive = 2 * abs(a) * Ps / (3 * np.sqrt(3))
phase = 2 * np.pi * np.arange(128) / 128
drive = E0 * np.cos(phase)


def root(E, c1, c2, c3, start):
    """Newton solution of c1 P + c2 P^2 + c3 P^3 = E near start."""
    P = np.full_like(E, start)
    for _ in range(60):
        P = P - (c1*P + c2*P**2 + c3*P**3 - E) / (c1 + 2*c2*P + 3*c3*P**2)
    return P


def harmonics(signal):
    """Cosine amplitudes; element 0 is the mean."""
    amp = 2 * np.fft.rfft(signal).real / len(signal)
    amp[0] /= 2
    return amp


# ---------- single domains and equal mixture ----------
P_up = root(drive, a, 0, b, Ps)
P_down = root(drive, a, 0, b, -Ps)
H_up, H_down = harmonics(P_up), harmonics(P_down)
H_mix = harmonics((P_up + P_down) / 2)
second_formula = chi2 * E0**2 / 2
third_formula = chi3 * E0**3 / 4
dev2 = H_up[2] / second_formula - 1
dev3 = H_up[3] / third_formula - 1
assert abs(dev2) < 0.01 and abs(dev3) < 0.01      # next order in E0^2
H_half = harmonics(root(drive / 2, a, 0, b, Ps))
dev2_half = H_half[2] / (second_formula / 4) - 1
dev3_half = H_half[3] / (third_formula / 8) - 1
assert abs(dev2 / dev2_half - 4) < 0.1            # deviations vanish as E0^2
assert abs(dev3 / dev3_half - 4) < 0.1
assert abs(H_up[1] / (chi1 * E0) - 1) < 0.01
assert abs((H_up[0] - Ps) / second_formula - 1) < 0.01   # rectified part
assert abs(H_up[2] + H_down[2]) < 1e-8 * abs(H_up[2])
assert max(abs(H_mix[0]), abs(H_mix[2]), abs(H_mix[4])) < 1e-8 * abs(H_up[2])
assert abs(H_mix[3] / H_up[3] - 1) < 1e-6

# unequal volumes, 60 to 40
H_uneven = harmonics(0.6 * P_up + 0.4 * P_down)
assert abs(H_uneven[2] / H_up[2] - 0.2) < 1e-6
assert abs(H_uneven[3] / H_up[3] - 1) < 1e-6
imbalance_equal = abs(H_up[3] / H_up[2])

# ---------- two origins of the third harmonic ----------
H_quadratic = harmonics(root(drive, 1/chi1, 3*b*Ps, 0, 0.0))
H_quadratic_down = harmonics(root(drive, 1/chi1, -3*b*Ps, 0, 0.0))
H_direct = harmonics(root(drive, 1/chi1, 0, b, 0.0))
unit_third = b * chi1**4 * E0**3 / 4
share_cascade = H_quadratic[3] / unit_third
share_direct = H_direct[3] / unit_third
assert abs(share_cascade / 9 - 1) < 0.02 and abs(share_direct + 1) < 0.02
assert abs(H_quadratic_down[3] / H_quadratic[3] - 1) < 1e-6

# ---------- exact equation of state of the equal mixture ----------
strong = np.linspace(-0.9, 0.9, 37) * E_coercive
Q = (root(strong, a, 0, b, Ps) + root(strong, a, 0, b, -Ps)) / 2
cubic_error = np.max(np.abs(2*abs(a)*Q - 8*b*Q**3 - strong)) / E_coercive
assert cubic_error < 1e-10
assert np.max(np.abs(root(strong[9:28], a, 0, b, 0.0) + 2*Q[9:28])) < 1e-10*Ps

# ---------- relaxation dynamics, scaled: dy/dt = e cos t + y - y^3 ----------
steps, periods, e_dyn = 512, 12, 0.1
dt = 2 * np.pi / steps


def rate(y, t):
    return e_dyn * np.cos(t) + y - y**3


y, last_period = np.array([1.0, -1.0]), []
for n in range(steps * periods):
    t = n * dt
    if n >= steps * (periods - 1):
        last_period.append(y)
    k1 = rate(y, t)
    k2 = rate(y + dt*k1/2, t + dt/2)
    k3 = rate(y + dt*k2/2, t + dt/2)
    k4 = rate(y + dt*k3, t + dt)
    y = y + dt * (k1 + 2*k2 + 2*k3 + k4) / 6
F = np.fft.rfft(np.array(last_period), axis=0)
dyn_second = abs(F[2].sum() / 2) / abs(F[2, 0])
dyn_third = abs(F[3].sum() / 2) / abs(F[3, 0])
lag_degrees = -np.degrees(np.angle(F[1, 0]))
assert dyn_second < 1e-8 and abs(dyn_third - 1) < 1e-6 and lag_degrees > 10

# ---------- mobile walls with a linear restoring force ----------
wall_share = 0.1          # wall part / lattice part of linear susceptibility
stiffness = Ps**2 / (wall_share * chi1)


def energy(P):
    return a*P**2/2 + b*P**4/4 - drive*P


net = (energy(P_down) - energy(P_up)) / (2 * stiffness)   # v_up - v_down
H_mobile = harmonics((1 + net)/2 * P_up + (1 - net)/2 * P_down)
mobile_shift = H_mobile[3] / H_mix[3] - 1
assert abs(H_mobile[1] / H_mix[1] - 1 - wall_share) < 0.002
assert abs(H_mobile[2]) < 1e-8 * abs(H_up[2])
assert abs(mobile_shift / (-wall_share / 2) - 1) < 0.03

# ---------- built-in bias field ----------
bias = 0.1 * E0
H_bias = harmonics((root(drive + bias, a, 0, b, Ps)
                    + root(drive + bias, a, 0, b, -Ps)) / 2)
bias_ratio = H_bias[2] / H_bias[3]
assert abs(bias_ratio / (6 * bias / E0) - 1) < 0.02


# ---------- finite wall thickness, wall centre pinned ----------
def wall_response(h, half=20.0):
    """Orders 1-3 of -y'' - y + y^3 = e about tanh(x/sqrt 2), y(0) = 0."""
    n = int(round(2 * half / h)) + 1
    mid = n // 2
    x = (np.arange(n) - mid) * h
    y0 = np.tanh(x / np.sqrt(2))
    main = 2/h**2 - 1 + 3*y0**2
    upper = np.full(n - 1, -1/h**2)
    lower = upper.copy()
    upper[0] *= 2                     # zero slope at both ends
    lower[-1] *= 2
    main[mid], upper[mid], lower[mid - 1] = 1.0, 0.0, 0.0
    M = diags([lower, main, upper], [-1, 0, 1], format="csc")

    def solve(source):
        source = source.copy()
        source[mid] = 0.0
        return spsolve(M, source)

    u1 = solve(np.ones(n))
    u2 = solve(-3 * y0 * u1**2)
    u3 = solve(-6 * y0 * u1 * u2 - u1**3)
    excess = np.trapezoid(u3 - 0.5, x) if hasattr(np, "trapezoid") \
        else np.trapz(u3 - 0.5, x)
    return u1, u2, u3, excess


_, _, _, excess_coarse = wall_response(0.02)
u1, u2, u3, excess_fine = wall_response(0.01)
assert abs(u1[-1] - 1/2) < 1e-5 and abs(u2[-1] + 3/8) < 1e-5
assert abs(u3[-1] - 1/2) < 1e-5
assert abs(u2.sum()) < 1e-6 * np.abs(u2).sum()
wall_shift = excess_fine / 0.5 * wall_length / domain_width
wall_shift_coarse = excess_coarse / 0.5 * wall_length / domain_width
assert abs(wall_shift - wall_shift_coarse) < 0.01 * abs(wall_shift)

# ---------- electrocaloric oscillation common to both domains ----------
# The change is relative to the same mixture at constant temperature.  A
# single-domain plate without heat loss has its third harmonic multiplied by
# (1 + lam/2)^-3, a fall of about 29 %, so the two are then no longer equal.
a_slope = 1 / (epsilon_0 * curie_constant)        # da/dT
below_Tc = abs(a) / a_slope
thermal_length = np.sqrt(diffusivity / (np.pi * frequency))
assert thermal_length > 5 * domain_width
theta = np.zeros_like(drive)
for _ in range(40):
    a_now = a + a_slope * theta
    up, down = root(drive, a_now, 0, b, Ps), root(drive, a_now, 0, b, -Ps)
    theta = temperature*a_slope/(2*heat_capacity) * ((up**2+down**2)/2 - Ps**2)
caloric_shift = harmonics((up + down) / 2)[3] / H_mix[3] - 1
lam = a_slope**2 * temperature / (b * heat_capacity)
caloric_formula = -(lam / 4) / (1 + lam / 2)
assert abs(caloric_shift / caloric_formula - 1) < 0.03

# ---------- printout ----------
nC = 1e5                                          # C/m^2 to nC/cm^2


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("spontaneous polarization Ps", Ps * 100, "uC/cm2")
show("lattice susceptibility chi1/eps0", chi_rel)
show("drive amplitude E0", E0 / 1e5, "kV/cm")
show("drive frequency", frequency, "Hz")
show("Landau coefficient a", a, "V m/C")
show("Landau coefficient b", b, "V m^5/C^3")
show("intrinsic coercive field", E_coercive / 1e5, "kV/cm")
show("E0 / intrinsic coercive field", E0 / E_coercive)
show("first harmonic, up domain", H_up[1] * nC, "nC/cm2")
show("second harmonic, formula, up domain", second_formula * nC, "nC/cm2")
show("second harmonic, full solution, up", H_up[2] * nC, "nC/cm2")
show("second harmonic, full solution, down", H_down[2] * nC, "nC/cm2")
show("|second harmonic| mixture / single", abs(H_mix[2] / H_up[2]), "", 1)
show("third harmonic, formula", third_formula * nC, "nC/cm2")
show("third harmonic, full solution, up", H_up[3] * nC, "nC/cm2")
show("third harmonic, full solution, down", H_down[3] * nC, "nC/cm2")
show("third harmonic, equal mixture", H_mix[3] * nC, "nC/cm2")
show("full solution vs formula, second", 100 * dev2, "%", 3)
show("full solution vs formula, third", 100 * dev3, "%", 3)
show("60:40 mixture, second / single", H_uneven[2] / H_up[2])
show("60:40 mixture, third / single", H_uneven[3] / H_up[3])
show("third from quadratic term, in b chi1^4", share_cascade)
show("third from direct quartic, in b chi1^4", share_direct)
show("mixture cubic law, max error / coercive", cubic_error, "", 1)
show("dynamics: drive / (|a| Ps)", e_dyn)
show("dynamics: lag of first harmonic", lag_degrees, "degrees", 3)
show("dynamics: second, mixture / single", dyn_second, "", 1)
show("dynamics: third, mixture / single", dyn_third)
show("v_up - v_down making |second| = third", 100 * imbalance_equal, "%", 3)
show("mobile walls: wall / lattice response", wall_share)
show("mobile walls: change of third", 100 * mobile_shift, "%", 3)
show("bias field", bias / 1e5, "kV/cm")
show("bias: second / third of mixture", bias_ratio, "", 3)
show("domain width", domain_width * 1e6, "um")
show("wall length sqrt(gradient/|a|)", wall_length * 1e9, "nm")
show("finite walls: change of third", 100 * wall_shift, "%", 3)
show("finite walls: shift on halving mesh",
     100 * (wall_shift - wall_shift_coarse), "%", 1)
show("temperature", temperature, "K")
show("Curie constant", curie_constant, "K")
show("distance below transition", below_Tc, "K", 3)
show("heat capacity", heat_capacity / 1e6, "J/(cm3 K)")
show("thermal diffusivity", diffusivity * 1e4, "cm2/s")
show("thermal length at drive frequency", thermal_length * 1e6, "um", 3)
show("electrocaloric lambda", lam, "", 3)
show("electrocaloric change of third", 100 * caloric_shift, "%", 3)
show("electrocaloric change, formula", 100 * caloric_formula, "%", 3)
print("all assertions hold")
```

Printed output:

```
spontaneous polarization Ps: 2 uC/cm2
lattice susceptibility chi1/eps0: 200
drive amplitude E0: 2 kV/cm
drive frequency: 100 Hz
Landau coefficient a: -2.824e+08 V m/C
Landau coefficient b: 7.059e+11 V m^5/C^3
intrinsic coercive field: 21.74 kV/cm
E0 / intrinsic coercive field: 0.09202
first harmonic, up domain: 35.45 nC/cm2
second harmonic, formula, up domain: -0.4704 nC/cm2
second harmonic, full solution, up: -0.4717 nC/cm2
second harmonic, full solution, down: 0.4717 nC/cm2
|second harmonic| mixture / single: 2e-14
third harmonic, formula: 0.01111 nC/cm2
third harmonic, full solution, up: 0.01116 nC/cm2
third harmonic, full solution, down: 0.01116 nC/cm2
third harmonic, equal mixture: 0.01116 nC/cm2
full solution vs formula, second: 0.276 %
full solution vs formula, third: 0.473 %
60:40 mixture, second / single: 0.2
60:40 mixture, third / single: 1
third from quadratic term, in b chi1^4: 9.056
third from direct quartic, in b chi1^4: -0.9994
mixture cubic law, max error / coercive: 3e-16
dynamics: drive / (|a| Ps): 0.1
dynamics: lag of first harmonic: 26.7 degrees
dynamics: second, mixture / single: 5e-14
dynamics: third, mixture / single: 1
v_up - v_down making |second| = third: 2.37 %
mobile walls: wall / lattice response: 0.1
mobile walls: change of third: -4.99 %
bias field: 0.2 kV/cm
bias: second / third of mixture: 0.601
domain width: 2 um
wall length sqrt(gradient/|a|): 1 nm
finite walls: change of third: 0.693 %
finite walls: shift on halving mesh: -8e-06 %
temperature: 300 K
Curie constant: 3000 K
distance below transition: 7.5 K
heat capacity: 2.5 J/(cm3 K)
thermal diffusivity: 0.003 cm2/s
thermal length at drive frequency: 30.9 um
electrocaloric lambda: 0.241
electrocaloric change of third: -5.4 %
electrocaloric change, formula: -5.38 %
all assertions hold
```
